# The driving force, phase and mode selection of coherent phonons: a program that tests the result

```python
# Coherent phonon: M(Q'' + W^2 Q) = F = -Tr(drho dH/dQ).  After the pulse
# Q = Qeq + As sin(Wt) + Ac cos(Wt), As = Re F~(W)/(MW), Ac = -Im F~(W)/(MW), f~(v)=int f e^{ivt}dt.
# Field E = E0 exp(-t^2/4s^2) cos(wt).  Band of transitions with gaps Del+D*Q, dipole d: F = -D n(t),
# n~(W) = d^2 int dv/2pi E~(v+W/2)E~*(v-W/2)[G(hv+hW/2)-G*(hv-hW/2)]/(hW), G(z)=sum w/(Del-z-i0).
# Absorbing pump with Im G >> hW|G'|: step force, cosine. Transparent: F = (1/4) dalpha/dQ E0(t)^2, sine.
# Symmetric populations drive only fully symmetric modes; the Raman force drives Raman-active modes.
# Force decay Gam, damping gam: oscillation -cos(W1 t+phi), tan phi=(Gam-gam)/W1. tan phi=-As/Ac.
import numpy as np
from scipy import constants as C
from scipy.integrate import solve_ivp, trapezoid, cumulative_trapezoid

# ---------- full quantum two-level system + phonon, hbar = W = 1 ----------
def fock(nf, gap, g, gp):
    b = np.diag(np.sqrt(np.arange(1.0, nf)), 1)
    Pe = np.diag([0.0, 1.0]); sx = np.array([[0.0, 1.0], [1.0, 0.0]]); I = np.eye(nf)
    X = np.kron(np.eye(2), b + b.T); O = np.kron(g*Pe + gp*sx, I)
    H = gap*np.kron(Pe, I) + np.kron(np.eye(2), b.T@b) + X@O
    return H, X, O, np.kron(sx, I)
def ev(A, psi): return np.real(np.sum(psi.conj()*(A@psi), axis=0))
def drive(H, mu, amp, w, s, ts, rtol):
    en, U = np.linalg.eigh(H); Hs = H - en[0]*np.eye(len(en))
    f = lambda t, y: -1j*(Hs@y - amp*np.exp(-t*t/(4*s*s))*np.cos(w*t)*(mu@y))
    return solve_ivp(f, (ts[0], ts[-1]), U[:, 0].astype(complex), t_eval=ts,
                     method='DOP853', rtol=rtol, atol=1e-13, max_step=0.5*s).y

nf = 36
H, X, O, mu = fock(nf, 5.0, 0.7, 0.4)
Ht = H - 0.9*mu; c1 = Ht@X - X@Ht
low = np.tile(np.arange(nf) < nf - 3, 2)
assert np.abs((-(Ht@c1 - c1@Ht) + X + 2*O)[np.ix_(low, low)]).max() < 1e-10
ts = np.linspace(-4, 10, 2801); psi = drive(H, mu, 2.0, 5.0, 0.5, ts, 1e-10)
x = ev(X, psi); dO = ev(O, psi); dO = dO - dO[0]
xg = -2*(np.sin(ts)*cumulative_trapezoid(np.cos(ts)*dO, ts, initial=0)
         - np.cos(ts)*cumulative_trapezoid(np.sin(ts)*dO, ts, initial=0))
assert np.ptp(x) > 0.3 and np.abs(x - x[0] - xg).max() < 1e-4   # trapezoid error ~1e-5
H, X, O, mu = fock(30, 5.0, 0.7, 0.0)                             # sudden promotion, n = 0.3
p0 = np.zeros(60); p0[0] = np.sqrt(0.7); p0[30] = np.sqrt(0.3)
en, U = np.linalg.eigh(H); ts = np.linspace(0, 12, 200)
psi = U@(np.exp(-1j*np.outer(en, ts))*(U.T@p0)[:, None])
assert np.abs(ev(X, psi) + 2*0.7*0.3*(1 - np.cos(ts))).max() < 1e-9
H, X, O, mu = fock(10, 80.0, 0.3, 0.0)                            # off-resonant pulse
psi = drive(H, mu, 2.0, 40.0, 0.3, np.array([-2.5, 2.5]), 1e-11)[:, -1:]
xT = ev(X, psi)[0]; vT = ev(1j*(H@X - X@H), psi)[0]
qs = xT*np.sin(2.5) + vT*np.cos(2.5); qc = xT*np.cos(2.5) - vT*np.sin(2.5)
qs_f = -2*0.3*(2.0**2/4)*(1/40**2 + 1/120**2)*np.sqrt(2*np.pi)*0.3*np.exp(-0.3**2/2)
assert abs(qs/qs_f - 1) < 0.02 and abs(qc/qs) < 1e-2   # bandwidth ~+0.5%, finite field ~-0.2%
print(f"Fock model off-resonant: As/formula = {qs/qs_f:.4f}, |Ac/As| = {abs(qc/qs):.1e}")

# ---------- band of transitions + oscillator (eV, fs, Angstrom) ----------
hb = C.hbar/C.e*1e15; Mu = 100.0; M = Mu*C.atomic_mass*1e10/C.e
fTHz = 3.0; W = 2*np.pi*fTHz*1e-3; D = 2.0; d = 1.0; E0si = 5e7; dE0 = d*E0si*1e-10
D0 = 2.5; Wb = 1.0; fwhm = 30.0; s = fwhm/np.sqrt(8*np.log(2)); K = M*W*W
ff = np.exp(-W*W*s*s/2); area = np.sqrt(2*np.pi)*s
root = lambda z: np.sqrt(z - D0 - Wb + 0j)*np.sqrt(z - D0 + Wb + 0j)
G = lambda z: -2/Wb**2*(z - D0 - root(z))
Gp = lambda z: -2/Wb**2*(1 - (z - D0)/root(z))
N = 300; th = np.arange(1, N + 1)*np.pi/(N + 1)
gaps = D0 + Wb*np.cos(th); wt = 2/(N + 1)*np.sin(th)**2           # semicircle quadrature
pumps = np.array([2.5, 1.0, 1.5]); weak = 0.02
om = np.tile(pumps, 2)/hb; amp = dE0*np.repeat([weak, 1.0], 3)
def rhs(t, y):
    g, e, Q, V = y; ph = np.exp(1j*gaps*t/hb)
    a = (1j/hb*amp*np.exp(-t*t/(4*s*s))*np.cos(om*t))[:, None]
    return (a*ph.conj()*e, a*ph*g, V, -W*W*Q - D/M*((e.real**2 + e.imag**2)@wt))
T = 110.0; nst = 5500; h = 2*T/nst
y = (np.ones((6, N), complex), np.zeros((6, N), complex), np.zeros(6), np.zeros(6))
add = lambda y, k, c: tuple(u + c*v for u, v in zip(y, k))
for i in range(nst):
    t = -T + i*h
    k1 = rhs(t, y); k2 = rhs(t + h/2, add(y, k1, h/2))
    k3 = rhs(t + h/2, add(y, k2, h/2)); k4 = rhs(t + h, add(y, k3, h))
    y = tuple(u + h/6*(a + 2*b + 2*c + e) for u, a, b, c, e in zip(y, k1, k2, k3, k4))
nfin = np.abs(y[1])**2@wt; Qeq = -D*nfin/K; xo = y[2] - Qeq
As = xo*np.sin(W*T) + y[3]/W*np.cos(W*T); Ac = xo*np.cos(W*T) - y[3]/W*np.sin(W*T)
def F_exact(p):
    w = p/hb; Et = lambda v: dE0*s*np.sqrt(np.pi)*(np.exp(-s*s*(v-w)**2) + np.exp(-s*s*(v+w)**2))
    tot = 0
    for c in (w, -w):
        v = c + np.linspace(-0.3, 0.3, 200001)
        tot += trapezoid(Et(v+W/2)*Et(v-W/2)*(G(hb*(v+W/2)) - np.conj(G(hb*(v-W/2)))), v)
    return -D*tot/(2*np.pi*hb*W)
def F_smooth(p):
    return -D*dE0**2/4*area*ff*(Gp(p).real + Gp(-p).real + 2j*G(p).imag/(hb*W))
Fx = np.array([F_exact(p) for p in pumps]); Fnum = (As - 1j*Ac)*M*W; Fw = Fnum[:3]/weak**2
assert np.all(np.abs(Fw/Fx - 1) < 1e-3)
assert abs(Fw[0].real/Fx[0].real - 1) < 0.02                      # small sine part, absorbing pump
Fa = F_smooth(2.5); Ft = F_smooth(1.0)
assert abs(Fw[0].imag/Fa.imag - 1) < 1e-3 and abs(Fw[0].real/Fa.real - 1) < 0.02
assert abs(Ac[0]/(-Qeq[0]*ff) - 1) < 1e-3
n_gr = dE0**2/4*2*G(2.5).imag/hb*area
assert abs(nfin[0]/weak**2/n_gr - 1) < 1e-3 and abs(nfin[3]/n_gr - 1) < 0.02   # saturation ~1%
assert abs(As[3]/Ac[3]) < 0.03
alpha = lambda Q, p: d*d*np.sum(wt*(1/(gaps + D*Q - p) + 1/(gaps + D*Q + p)))
dal = (alpha(1e-4, 1.0) - alpha(-1e-4, 1.0))/2e-4
As_raman = dal/4*(dE0/d)**2*area*ff/(M*W)
assert abs(As_raman*M*W/Ft.real - 1) < 1e-5
for j, sc in ((1, weak**2), (4, 1.0)):                            # bandwidth correction ~0.2%
    assert abs(As[j]/sc/As_raman - 1) < 0.02 and abs(Ac[j]/As[j]) < 1e-3
assert 0.05 < abs(As[2]/Ac[2]) < 20
deg = lambda a, c: np.degrees(np.arctan(-a/c))
print(f"M = {Mu:.0f} u, f = {fTHz:.1f} THz, D = {D:.1f} eV/A, d = {d:.1f} e A")
print(f"band {D0-Wb:.1f}-{D0+Wb:.1f} eV, E0 = {E0si:.1e} V/m, d E0 = {dE0*1e3:.1f} meV")
print(f"W = {W:.5f} rad/fs, hbar W = {hb*W*1e3:.3f} meV, period = {2*np.pi/W:.1f} fs")
print(f"M W^2 = {K:.4f} eV/A^2, M W = {M*W:.2f} eV fs/A^2")
print(f"FWHM = {fwhm:.0f} fs, sigma = {s:.3f} fs, sqrt(2pi) sigma = {area:.3f} fs")
print(f"exp(-W^2 s^2/2) = {ff:.4f}, bandwidth hbar/(2 sigma) = {hb/(2*s)*1e3:.1f} meV")
print(f"vacuum-equivalent fluence = {0.5*C.c*C.epsilon_0*E0si**2*area*1e-15*0.1:.4f} mJ/cm^2")
print(f"resonant pulse area = {dE0/hb*2*s*np.sqrt(np.pi):.3f} rad, weak run field factor = {weak}")
print(f"2.5 eV: Im G = {G(2.5).imag:.4f} 1/eV, 2 Im G/(hbar W) = {2*G(2.5).imag/(hb*W):.1f} 1/eV^2")
print(f"2.5 eV: Re G'(w) = {Gp(2.5).real:.4f}, G'(-w) = {Gp(-2.5).real:.4f} 1/eV^2")
print(f"2.5 eV: n formula = {n_gr:.4e}, n Schroedinger = {nfin[3]:.4e} per cell")
print(f"2.5 eV: force = {-D*n_gr*1e3:.3f} meV/A, Qeq formula = {-D*n_gr/K*1e5:.2f} fm")
print(f"2.5 eV formula: Ac = {-Fa.imag/(M*W)*1e5:.2f} fm, As = {Fa.real/(M*W)*1e5:.3f} fm")
print(f"2.5 eV Schroedinger: Qeq = {Qeq[3]*1e5:.2f}, Ac = {Ac[3]*1e5:.2f}, As = {As[3]*1e5:.3f} fm")
print(f"2.5 eV phase: formula {deg(Fa.real, -Fa.imag):.3f}, weak {deg(As[0], Ac[0]):.3f}, full {deg(As[3], Ac[3]):.3f} deg")
print(f"2.5 eV gap shift at Qeq, |D Qeq| = {abs(D*Qeq[3])*1e3:.2f} meV")
print(f"1.0 eV: G'(w) = {Gp(1.0).real:.4f}, G'(-w) = {Gp(-1.0).real:.4f} 1/eV^2")
print(f"1.0 eV: dalpha/dQ = {dal:.4f} e^2 A/eV, peak force = {dal/4*(dE0/d)**2*1e6:.3f} ueV/A")
print(f"1.0 eV: As Raman = {As_raman*1e5:.4f}, exact = {Fx[1].real/(M*W)*1e5:.4f}, Schroedinger = {As[4]*1e5:.4f} fm")
print(f"1.0 eV: |Ac/As| = {abs(Ac[4]/As[4]):.1e}, n final = {nfin[4]:.1e} per cell")
print(f"amplitude ratio |Ac(2.5)/As(1.0)| formula = {abs(Fa.imag/Ft.real):.0f}")
print(f"1.5 eV exact: Ac = {-Fx[2].imag/(M*W)*1e5:.3f} fm, As = {Fx[2].real/(M*W)*1e5:.3f} fm")
print(f"1.5 eV phase: exact {deg(Fx[2].real, -Fx[2].imag):.2f}, weak run {deg(As[2], Ac[2]):.2f} deg")

# ---------- finite force lifetime and damping, unit step force per mass ----------
gam = 1/3000.0; W1 = np.sqrt(W*W - gam*gam); sp = -gam + 1j*W1
print(f"1/gam = {1/gam:.0f} fs, W1 = {W1:.5f} rad/fs, pulse phase shift = {np.degrees((sp*sp).imag*s*s/2):.3f} deg")
for tau in (5000.0, 10.0):
    Gam = 1/tau; ts = np.linspace(120, 1500, 400)
    f = lambda t, y: [np.exp(-t*t/(2*s*s))/area - Gam*y[0], y[2], y[0] - 2*gam*y[2] - W*W*y[1]]
    Qn = solve_ivp(f, (-120, 1500), [0, 0, 0], t_eval=ts, method='DOP853',
                   rtol=1e-10, atol=1e-10, max_step=5).y[1]
    phi = np.arctan((Gam - gam)/W1); den = W*W + Gam*Gam - 2*gam*Gam
    Qf = (np.exp(-Gam*ts + Gam*Gam*s*s/2)
          - np.real(np.exp(1j*phi + sp*ts + sp*sp*s*s/2))/np.cos(phi))/den
    assert np.abs(Qn - Qf).max() < 1e-6*np.abs(Qn).max()
    print(f"1/Gam = {tau:.0f} fs: phi = {np.degrees(phi):.2f} deg, step amplitude*K/F0 = {W*W/(den*np.cos(phi)):.4f}")

# ---------- square four-site model: hopping -exp(-2(r-1)), side 1, unit charge ----------
R0 = 0.5*np.array([[1., 1.], [-1., 1.], [-1., -1.], [1., -1.]]); sg = np.sign(R0[:, 0]*R0[:, 1])
modes = {'A1g': R0.copy(), 'B1g': R0*[1, -1], 'B2g': R0[:, ::-1].copy(),
         'Eu_x': np.outer(sg, [1, 0]), 'Eu_y': np.outer(sg, [0, 1])}
modes = {k: u/np.linalg.norm(u) for k, u in modes.items()}
def Hsq(R):
    r = np.linalg.norm(R[:, None] - R[None], axis=2)
    return -np.exp(-2*(r - 1))*(1 - np.eye(4))
ang = 0.3; pol = np.array([np.cos(ang), np.sin(ang)]); wl = 1.2; sl = 15.0; El = 0.02
def alsq(R):
    e, V = np.linalg.eigh(Hsq(R)); m = V.T@((R@pol)*V[:, 0]); de = e[1:] - e[0]
    return np.sum(2*de*m[1:]**2/(de**2 - wl**2))
H0 = Hsq(R0); e0, V0 = np.linalg.eigh(H0); gs = np.outer(V0[:, 0], V0[:, 0])
assert abs(e0[1] - e0[2]) < 1e-12
rho_sym = 0.5*V0[:, 1:3]@V0[:, 1:3].T - gs
epol = R0@pol; epol = epol/np.linalg.norm(epol); rho_pol = np.outer(epol, epol) - gs
assert np.allclose(H0@epol, e0[1]*epol)
A = np.random.default_rng(1).normal(size=(4, 4)); rho_r = A@A.T/np.trace(A@A.T)
Ps = [np.eye(4)[(q*np.arange(4) + k) % 4] for q in (1, -1) for k in range(4)]
assert all(np.allclose(P@H0@P.T, H0) for P in Ps)
rho_av = sum(P@rho_r@P.T for P in Ps)/8 - gs
ts = np.linspace(-120, 120, 2401); psi = drive(H0, np.diag(R0@pol), El, wl, sl, ts, 1e-11)
Et = El*np.exp(-ts**2/(4*sl*sl))*np.cos(wl*ts)
print(f"square model: gap = {e0[1]-e0[0]:.4f}, w = {wl}, sigma = {sl}, E0 = {El}, angle = {ang} rad")
print("mode: F(symmetric) F(polarised) dalpha/dQ impulse(formula) impulse(Schroedinger), model units")
z = lambda v, n: round(float(v), n) + 0.0
for k, u in modes.items():
    dH = (Hsq(R0 + 1e-5*u) - Hsq(R0 - 1e-5*u))/2e-5
    Fs, Fp, Fv, Fr = (-np.trace(r@dH) for r in (rho_sym, rho_pol, rho_av, rho_r - gs))
    da = (alsq(R0 + 1e-4*u) - alsq(R0 - 1e-4*u))/2e-4
    Pf = da/4*El**2*np.sqrt(2*np.pi)*sl
    Pn = trapezoid(-(ev(dH, psi) - np.trace(gs@dH)) + Et*ev(np.diag(u@pol), psi), ts)
    assert abs(Fr) > 1e-4                       # a generic density matrix pushes every mode
    if k == 'A1g': assert min(abs(Fs), abs(Fv)) > 0.1 and abs(Fp - Fs) < 1e-8
    else: assert max(abs(Fs), abs(Fv)) < 1e-8
    if k[0] == 'B': assert abs(Fp) > 0.1
    if k[0] == 'E': assert abs(Fp) < 1e-8 and abs(da) < 1e-8 and abs(Pn) < 1e-6
    else: assert abs(da) > 1e-2 and abs(Pn/Pf - 1) < 0.01
    print(f"{k}: {z(Fs,4):.4f} {z(Fp,4):.4f} {z(da,4):.4f} {z(Pf,6):.6f} {z(Pn,6):.6f}")
print("success")
```

Printed output:

```
Fock model off-resonant: As/formula = 1.0030, |Ac/As| = 1.8e-07
M = 100 u, f = 3.0 THz, D = 2.0 eV/A, d = 1.0 e A
band 1.5-3.5 eV, E0 = 5.0e+07 V/m, d E0 = 5.0 meV
W = 0.01885 rad/fs, hbar W = 12.407 meV, period = 333.3 fs
M W^2 = 3.6825 eV/A^2, M W = 195.36 eV fs/A^2
FWHM = 30 fs, sigma = 12.740 fs, sqrt(2pi) sigma = 31.934 fs
exp(-W^2 s^2/2) = 0.9716, bandwidth hbar/(2 sigma) = 25.8 meV
vacuum-equivalent fluence = 0.0106 mJ/cm^2
resonant pulse area = 0.343 rad, weak run field factor = 0.02
2.5 eV: Im G = 2.0000 1/eV, 2 Im G/(hbar W) = 322.4 1/eV^2
2.5 eV: Re G'(w) = -2.0000, G'(-w) = 0.0412 1/eV^2
2.5 eV: n formula = 1.2129e-03, n Schroedinger = 1.1999e-03 per cell
2.5 eV: force = -2.426 meV/A, Qeq formula = -65.87 fm
2.5 eV formula: Ac = 64.00 fm, As = 0.389 fm
2.5 eV Schroedinger: Qeq = -65.17, Ac = 63.34, As = 0.211 fm
2.5 eV phase: formula -0.348, weak -0.348, full -0.191 deg
2.5 eV gap shift at Qeq, |D Qeq| = 1.30 meV
1.0 eV: G'(w) = 0.6833, G'(-w) = 0.0870 1/eV^2
1.0 eV: dalpha/dQ = -1.5406 e^2 A/eV, peak force = -9.628 ueV/A
1.0 eV: As Raman = -0.1529, exact = -0.1533, Schroedinger = -0.1533 fm
1.0 eV: |Ac/As| = 1.9e-09, n final = 1.5e-15 per cell
amplitude ratio |Ac(2.5)/As(1.0)| formula = 419
1.5 eV exact: Ac = 6.024 fm, As = -1.125 fm
1.5 eV phase: exact 10.58, weak run 10.58 deg
1/gam = 3000 fs, W1 = 0.01885 rad/fs, pulse phase shift = -0.058 deg
1/Gam = 5000 fs: phi = -0.41 deg, step amplitude*K/F0 = 1.0003
1/Gam = 10 fs: phi = 79.29 deg, step amplitude*K/F0 = 0.1859
square model: gap = 2.8735, w = 1.2, sigma = 15.0, E0 = 0.02, angle = 0.3 rad
mode: F(symmetric) F(polarised) dalpha/dQ impulse(formula) impulse(Schroedinger), model units
A1g: 4.5754 4.5754 0.7754 0.002916 0.002918
B1g: 0.0000 2.3344 0.4896 0.001841 0.001842
B2g: 0.0000 0.4932 0.1678 0.000631 0.000631
Eu_x: 0.0000 0.0000 0.0000 0.000000 0.000000
Eu_y: 0.0000 0.0000 0.0000 0.000000 0.000000
success
```
